# Appendix: Charge-sheet inversion charge and inversion capacitance of a reverse-biased MOS structure

## Problem

A uniformly doped p-type silicon substrate carries a gate insulator and a gate. An n-type region contacts the inversion layer and is held at the potential $V_{CB}$ relative to the substrate, so that a positive $V_{CB}$ is a reverse bias. The structure is a model device with the following data.

| Quantity | Value |
|---|---|
| Temperature $T$ | 400 K |
| Channel-to-bulk voltage $V_{CB}$ | 2 V |
| Relative permittivity of Si | 11.7 (compiled value for 300 K, Ioffe Institute), assumed to hold at $T$ |
| Acceptor density $N_A$ | 10¹⁷ cm⁻³ (assumed) |
| Intrinsic density $n_i$ at $T$ | 5 × 10¹² cm⁻³ (assumed) |
| Relative permittivity of the insulator | 4 (assumed) |
| Insulator thickness $t_{ox}$ | 8 nm (assumed) |

The surface potential $\psi_s$ is the potential at the silicon surface relative to the neutral bulk. All charges and capacitances are per unit area. The inversion charge $Q_I$ and the depletion charge $Q_B$ are both negative, and the formulas use their magnitudes.

1. Find the thermal voltage $\phi_t$, the Fermi potential $\phi_F$ and the body coefficient $\gamma$.
2. Derive $|Q_I|$ as a function of $\psi_s$ and $V_{CB}$ in the charge-sheet approximation.
3. Derive the inversion capacitance $C_i=-\partial|Q_I|/\partial V_{CB}$, taken at fixed $\psi_s$, in terms of $|Q_I|$ and $|Q_B|$.
4. Evaluate both at $\psi_s$ = 2.6 V and at $\psi_s$ = 2.95 V. Find also the surface potential at which $|Q_I|=|Q_B|$, and the gate voltage, measured from flat band, that belongs to each of the three states.

## Solution

### 1. Parameters

The thermal voltage is

$$\phi_t=\frac{k_BT}{q},$$

which gives $\phi_t$ = 34.5 mV. With all acceptors ionised and the bulk hole density equal to $N_A$, the Fermi potential is

$$\phi_F=\phi_t\ln\frac{N_A}{n_i},$$

so $\phi_F$ = 34.5 mV × ln(2.00 × 10⁴) = 0.341 V.

The insulator capacitance is $C_{ox}=\varepsilon_{ox}/t_{ox}$ = 4.43 mF/m², where $\varepsilon_{ox}$ is the permittivity of the insulator. With $\varepsilon_s$ the permittivity of silicon, the body coefficient is defined by

$$\gamma C_{ox}=\sqrt{2q\varepsilon_sN_A}.$$

The right side is 1.82 mC m⁻² V⁻¹ᐟ². Division by $C_{ox}$ gives $\gamma$ = 0.412 V¹ᐟ².

### 2. Inversion charge

**Electron density.** Electrons obey Boltzmann statistics, and their quasi-Fermi level is constant along the depth $x$. At $V_{CB}=0$ their density is $(n_i^2/N_A)\,e^{\psi/\phi_t}$. The reverse bias lowers their quasi-Fermi level by $qV_{CB}$ relative to that of the bulk holes, which multiplies the density by $e^{-V_{CB}/\phi_t}$. Since $n_i^2/N_A=N_Ae^{-2\phi_F/\phi_t}$,

$$n=N_A\exp\frac{\psi-2\phi_F-V_{CB}}{\phi_t}.$$

**Total charge.** Holes are taken to be absent between the surface and the depletion edge. At that edge both $\psi$ and $d\psi/dx$ are set to zero. In between, Poisson's equation reads

$$\frac{d^2\psi}{dx^2}=\frac{q}{\varepsilon_s}(N_A+n).$$

Multiplication by $2\,d\psi/dx$ turns the left side into the derivative of $(d\psi/dx)^2$. Integration from the depletion edge to the surface then gives

$$\left(\frac{d\psi}{dx}\right)_s^2=\frac{2qN_A}{\varepsilon_s}\left[\psi_s+\phi_te^{\xi}-\phi_te^{-(2\phi_F+V_{CB})/\phi_t}\right],$$

with the abbreviation

$$\xi=\frac{\psi_s-2\phi_F-V_{CB}}{\phi_t}.$$

The last term in the bracket is smaller than the one before it by the factor $e^{-\psi_s/\phi_t}$. At the lower of the two given surface potentials this factor is 1.7 × 10⁻³³, and the term is dropped. Gauss's law equates $\varepsilon_s|d\psi/dx|_s$ to the magnitude of the total semiconductor charge:

$$|Q_I|+|Q_B|=\gamma C_{ox}\sqrt{\psi_s+\phi_te^{\xi}}.$$

**Depletion charge.** The charge-sheet approximation places the electrons in a sheet of zero thickness at the surface, across which no potential drops. The whole of $\psi_s$ then falls across a layer of acceptors of width $d$, so that $\psi_s=qN_Ad^2/(2\varepsilon_s)$ and

$$|Q_B|=qN_Ad=\gamma C_{ox}\sqrt{\psi_s}.$$

**Result.** Subtraction yields

$$\boxed{|Q_I|=\gamma C_{ox}\left[\sqrt{\psi_s+\phi_t\exp\frac{\psi_s-2\phi_F-V_{CB}}{\phi_t}}-\sqrt{\psi_s}\right]}$$

### 3. Inversion capacitance

At fixed $\psi_s$ the depletion charge is fixed, so $V_{CB}$ changes $|Q_I|$ and the total $Q_T=|Q_I|+|Q_B|$ by the same amount. Squaring the expression for the total charge gives

$$Q_T^2=Q_B^2+\gamma^2C_{ox}^2\,\phi_te^{\xi}.$$

Because $\partial\xi/\partial V_{CB}=-1/\phi_t$, differentiation leads to

$$2Q_T\frac{\partial Q_T}{\partial V_{CB}}=-\gamma^2C_{ox}^2e^{\xi}=-\frac{Q_T^2-Q_B^2}{\phi_t}.$$

The difference of squares factors into $|Q_I|\,(|Q_I|+2|Q_B|)$. Therefore

$$\boxed{C_i=\frac{|Q_I|}{2\phi_t}\,\frac{|Q_I|+2|Q_B|}{|Q_I|+|Q_B|}}$$

With the charge ratio $r=|Q_I|/|Q_B|$ this becomes

$$\frac{C_i\phi_t}{|Q_I|}=\frac12\left(1+\frac1{1+r}\right).$$

The right side falls steadily as $r$ grows. Its limits are

- $C_i\to|Q_I|/\phi_t$ in weak inversion, $r\to0$;
- $C_i\to|Q_I|/(2\phi_t)$ in strong inversion, $r\to\infty$.

Halfway between the limits the right side equals 3/4, which requires $r=1$. The state with $|Q_I|=|Q_B|$ thus marks the middle of the transition.

### 4. Numerical values

**Lower surface potential.** The exponent is

$\xi$ = (2.6 V − 2 × 0.341 V − 2 V) / (0.0345 V) = −2.40.

The electron term under the root is $\phi_te^{\xi}$ = 3.13 mV, to be compared with $\psi_s$ = 2.6 V. The boxed formulas give $|Q_I|$ = 0.00177 mC/m² and $C_i$ = 0.0512 mF/m².

**Higher surface potential.** Here $\xi$ = 7.75 and $\phi_te^{\xi}$ = 80.3 V, which exceeds $\psi_s$. The inversion charge is $|Q_I|$ = 13.5 mC/m². With $|Q_B|$ = 3.13 mC/m², the capacitance follows as

$C_i$ = [13.5 mC/m² / (2 × 0.0345 V)] × [19.8 / 16.6] = 233 mF/m².

**Equal charges.** The condition $|Q_I|=|Q_B|$ makes the first root in the charge formula twice the second, so $\phi_te^{\xi}=3\psi_s$. Taking the logarithm gives

$$\psi_s=2\phi_F+V_{CB}+\phi_t\ln\frac{3\psi_s}{\phi_t}.$$

For $\psi_s>\phi_t$ the left side minus the right side has the positive derivative $1-\phi_t/\psi_s$, so there is at most one solution in this range. Inserting $2\phi_F+V_{CB}$ = 2.683 V on the right gives 2.871 V. A second insertion gives 2.873 V, and a numerical root search gives $\psi_s$ = 2.873 V.

**Gate voltage.** Fixed charges in the insulator and at its interface are contained in the flat-band voltage $V_{FB}$. The remaining gate charge balances the semiconductor charge, and the potential drops add up to

$$V_{GB}-V_{FB}=\psi_s+\frac{|Q_I|+|Q_B|}{C_{ox}}.$$

The three states compare as follows.

| Quantity | Lower $\psi_s$ | Equal charges | Higher $\psi_s$ |
|---|---|---|---|
| $\psi_s$ (V) | 2.6 | 2.87 | 2.95 |
| $\xi$ | −2.40 | 5.52 | 7.75 |
| $\lvert Q_B\rvert$ (mC/m²) | 2.94 | 3.09 | 3.13 |
| $\lvert Q_I\rvert$ (mC/m²) | 0.00177 | 3.09 | 13.5 |
| $r$ | 6.01 × 10⁻⁴ | 1.00 | 4.31 |
| $C_i$ (mF/m²) | 0.0512 | 67.2 | 233 |
| $C_i\phi_t/\lvert Q_I\rvert$ | 0.9997 | 0.7500 | 0.5941 |
| $V_{GB}-V_{FB}$ (V) | 3.26 | 4.27 | 6.71 |

### 5. Checks and consequences

**Difference quotient.** At the higher surface potential, let $V_{CB}$ be shifted down and up by 1 mV with $\psi_s$ held fixed. The difference of the two inversion charges, divided by the total voltage step, is 233 mF/m². It agrees with the tabulated $C_i$ to within one part in a thousand.

**Electrons spread in depth.** The same Poisson equation also gives the inversion charge without the zero-thickness sheet. Writing $dx=d\psi/|d\psi/dx|$ in the integral of $qn$ yields

$$|Q_I|_{\rm spread}=\frac{\gamma C_{ox}}2\int_0^{\psi_s}\frac{e^{(\psi-2\phi_F-V_{CB})/\phi_t}}{\sqrt{\psi+\phi_te^{(\psi-2\phi_F-V_{CB})/\phi_t}}}\,d\psi.$$

The corresponding acceptor charge has 1 in place of the exponential in the numerator. It is smaller than $\gamma C_{ox}\sqrt{\psi_s}$, because the electron term enlarges the denominator. The total charge is the same in both descriptions, so the charge sheet underestimates $|Q_I|$. At the higher surface potential the integral exceeds the charge-sheet value by 0.32 %.

**Use of the limiting forms.** Replacing $C_i$ by $|Q_I|/(2\phi_t)$ underestimates it by the fraction $1/(2+r)$. At the higher surface potential this is 15.8 %. Replacing $C_i$ by $|Q_I|/\phi_t$ overestimates it by the fraction $r/(2+r)$, which is 0.030 % at the lower surface potential.

**Role of the reverse bias.** The charge formula can be written as

$$r=\sqrt{1+\frac{\phi_te^{\xi}}{\psi_s}}-1.$$

Raising $V_{CB}$ and $\psi_s$ by equal amounts leaves $\xi$ unchanged and lowers $r$. The ratio $C_i\phi_t/|Q_I|$ then moves away from its strong-inversion limit. For the value of $\xi$ in the last column of the table, the ratio is 0.554 at $V_{CB}=0$ and 0.594 at $V_{CB}$ = 2 V. At equal $\xi$, the larger depletion charge under reverse bias therefore keeps the inversion layer further from the strong-inversion form of $C_i$.